# Built-in potential, depletion width and peak field of a symmetric silicon junction: test program

```python
# Abrupt p-n junction, equal doping N on both sides, zero bias.
# Result under test (depletion approximation):
#   V_bi = 2 V_T ln(N/n_i),  W = sqrt(4 V_bi/K),  E_peak = K W/2,
# with V_T = k_B T/e and K = e N/(eps_r eps_0).
# With mobile carriers kept (Boltzmann statistics), the peak field is
#   sqrt(K (V_bi - 2 V_T)) and the charge width is 2/K times that field.
# n_i: intrinsic density; eps_r: relative permittivity.
# Working units: nm, V, V/nm, nm^-3.
import numpy as np
from scipy.constants import k, e, epsilon_0
from scipy.linalg import solve_banded
from scipy.optimize import brentq

temperature = 300.0        # K
doping_cm = 1e17           # cm^-3
intrinsic_cm = 1e10        # cm^-3, rough value for silicon
eps_r = 12.0               # rough value for silicon
per_cm3_to_per_nm3 = 1e-21
N = doping_cm * per_cm3_to_per_nm3
n_i = intrinsic_cm * per_cm3_to_per_nm3
V_T = k * temperature / e
e_over_eps0 = e / epsilon_0 * 1e9     # V nm


def depletion_results(intrinsic, permittivity):
    """Built-in potential, depletion width and peak field."""
    curvature = e_over_eps0 * N / permittivity
    potential = 2 * V_T * np.log(N / intrinsic)
    width = np.sqrt(4 * potential / curvature)
    return potential, width, curvature * width / 2


K = e_over_eps0 * N / eps_r           # V/nm^2
V_bi, W, E_peak = depletion_results(n_i, eps_r)
debye = np.sqrt(V_T / K)


# Box charge: integrate charge to field and field to potential.
def box_profile(half_width, cells=2000):
    step = 2 * half_width / cells
    sign = np.where(np.arange(cells) < cells // 2, -1.0, 1.0)
    field = np.concatenate(([0.0], np.cumsum(K * sign * step)))
    drop = -np.sum((field[1:] + field[:-1]) / 2) * step
    return drop, np.max(np.abs(field)), field[-1]


half_found = brentq(lambda a: box_profile(a)[0] - V_bi, 1.0, 1000.0,
                    xtol=1e-11)
_, box_peak, box_end_field = box_profile(half_found)
assert abs(2 * half_found / W - 1) < 1e-8
assert abs(box_peak / E_peak - 1) < 1e-8
assert abs(box_end_field) < 1e-10 * E_peak


# Full Poisson equation with both carriers, zero field at the ends.
# The unknown u = phi/V_T starts from zero everywhere.
half_domain, h = 400.0, 0.25          # nm
cells = int(round(2 * half_domain / h))
x = -half_domain + h * (np.arange(cells) + 0.5)
dopant_sign = np.sign(x)
coupling = (debye / h) ** 2
ratio = 2 * n_i / N
u = np.zeros(cells)
converged = False
for iteration in range(500):
    flux = np.concatenate(([0.0], np.diff(u), [0.0]))
    residual = (-coupling * np.diff(flux) + ratio * np.sinh(u)
                - dopant_sign)
    bands = np.zeros((3, cells))
    bands[0, 1:] = -coupling
    bands[2, :-1] = -coupling
    bands[1] = 2 * coupling + ratio * np.cosh(u)
    bands[1, 0] -= coupling
    bands[1, -1] -= coupling
    change = solve_banded((1, 1), bands, -residual)
    size = np.max(np.abs(change))
    if size < 1e-8:
        u += change
        converged = True
        break
    u += change * np.log1p(size) / size   # damped Newton step
assert converged

V_full = V_T * (u[-1] - u[0])
middle = cells // 2
E_full = V_T * (u[middle] - u[middle - 1]) / h
right = x > 0
x_right = x[right]
phi_right = V_T * u[right]
n_right = n_i * np.exp(u[right])
p_right = n_i * np.exp(-u[right])
W_full = 2 * h * np.sum(N + p_right - n_right) / N
electron_integral = np.sum((n_right[1:] + n_right[:-1]) / 2
                           * np.diff(phi_right)) / N
E_corrected = np.sqrt(K * (V_bi - 2 * V_T))
W_corrected = np.sqrt(4 * (V_bi - 2 * V_T) / K)

assert abs(V_full - V_bi) < 1e-6
# Remaining differences below come from the finite grid step.
assert abs(E_full / E_corrected - 1) < 5e-4
assert abs(W_full / W_corrected - 1) < 5e-4
assert abs(electron_integral / V_T - 1) < 2e-3
# The depletion approximation overestimates by a few percent only.
assert 0.01 < E_peak / E_full - 1 < 0.05
assert 0.01 < W / W_full - 1 < 0.05

fraction = n_right / N
edge_fraction = np.interp(W / 2, x_right, fraction)
half_fraction = np.interp(W / 4, x_right, fraction)
x10 = np.interp(0.1, fraction, x_right)
x90 = np.interp(0.9, fraction, x_right)
V_n2, W_n2, E_n2 = depletion_results(2 * n_i, eps_r)
V_e5, W_e5, E_e5 = depletion_results(n_i, 1.05 * eps_r)

print("INPUTS")
print(f"temperature: {temperature:.0f} K")
print(f"doping on each side: {doping_cm:.1e} cm^-3 = {N:.1e} nm^-3")
print(f"n_i (rough): {intrinsic_cm:.1e} cm^-3 = {n_i:.1e} nm^-3")
print(f"eps_r (rough): {eps_r:.0f} (no unit)")
print("DEPLETION APPROXIMATION")
print(f"thermal voltage V_T: {V_T:.6f} V")
print(f"ln(N/n_i): {np.log(N / n_i):.4f} (no unit)")
print(f"bulk potential on n side: {V_bi / 2:.4f} V")
print(f"built-in potential V_bi: {V_bi:.4f} V")
print(f"e/eps_0: {e_over_eps0:.4f} V nm")
print(f"K = eN/(eps_r eps_0): {K:.5e} V/nm^2")
print(f"depletion width W: {W:.2f} nm = {W / 1000:.4f} micrometre")
print(f"width on each side W/2: {W / 2:.2f} nm")
print(f"peak field: {E_peak:.6f} V/nm = {E_peak * 1e4:.1f} kV/cm")
print("BOX CHARGE INTEGRATED NUMERICALLY")
print(f"width from root search: {2 * half_found:.2f} nm")
print(f"peak field: {box_peak:.6f} V/nm")
print("FULL POISSON SOLUTION WITH MOBILE CARRIERS")
print(f"grid step: {h:.2f} nm; half domain: {half_domain:.0f} nm")
print(f"potential drop: {V_full:.4f} V")
print(f"peak field, numerical: {E_full:.6f} V/nm")
print(f"peak field, corrected formula: {E_corrected:.6f} V/nm")
print(f"charge width, numerical: {W_full:.2f} nm")
print(f"charge width, corrected formula: {W_corrected:.2f} nm")
print(f"V_bi - 2 V_T: {V_bi - 2 * V_T:.4f} V")
print(f"electron integral over N: {electron_integral:.6f} V")
print(f"depletion field too high by: {100*(E_peak/E_full-1):.2f} %")
print(f"depletion width too large by: {100*(W/W_full-1):.2f} %")
print(f"Debye length: {debye:.2f} nm")
print(f"n/N at x = W/2: {edge_fraction:.3f} (no unit)")
print(f"n/N at x = W/4: {half_fraction:.2e} (no unit)")
print(f"n/N = 0.1 at x: {x10:.1f} nm; n/N = 0.9 at x: {x90:.1f} nm")
print(f"distance from 0.1 to 0.9: {x90 - x10:.1f} nm")
print("SENSITIVITY (DEPLETION APPROXIMATION)")
print(f"n_i doubled: V_bi {V_n2:.4f} V, W {W_n2:.2f} nm")
print(f"n_i doubled: peak field {E_n2:.6f} V/nm")
print(f"n_i doubled: change of V_bi {V_n2 - V_bi:.4f} V")
print(f"eps_r up 5 %: V_bi {V_e5:.4f} V, W {W_e5:.2f} nm")
print(f"eps_r up 5 %: peak field {E_e5:.6f} V/nm")
print("OK")
```

Printed output:

```
INPUTS
temperature: 300 K
doping on each side: 1.0e+17 cm^-3 = 1.0e-04 nm^-3
n_i (rough): 1.0e+10 cm^-3 = 1.0e-11 nm^-3
eps_r (rough): 12 (no unit)
DEPLETION APPROXIMATION
thermal voltage V_T: 0.025852 V
ln(N/n_i): 16.1181 (no unit)
bulk potential on n side: 0.4167 V
built-in potential V_bi: 0.8334 V
e/eps_0: 18.0951 V nm
K = eN/(eps_r eps_0): 1.50793e-04 V/nm^2
depletion width W: 148.68 nm = 0.1487 micrometre
width on each side W/2: 74.34 nm
peak field: 0.011210 V/nm = 112.1 kV/cm
BOX CHARGE INTEGRATED NUMERICALLY
width from root search: 148.68 nm
peak field: 0.011210 V/nm
FULL POISSON SOLUTION WITH MOBILE CARRIERS
grid step: 0.25 nm; half domain: 400 nm
potential drop: 0.8334 V
peak field, numerical: 0.010857 V/nm
peak field, corrected formula: 0.010857 V/nm
charge width, numerical: 144.00 nm
charge width, corrected formula: 144.00 nm
V_bi - 2 V_T: 0.7817 V
electron integral over N: 0.025853 V
depletion field too high by: 3.25 %
depletion width too large by: 3.25 %
Debye length: 13.09 nm
n/N at x = W/2: 0.601 (no unit)
n/N at x = W/4: 1.07e-02 (no unit)
n/N = 0.1 at x: 50.7 nm; n/N = 0.9 at x: 95.8 nm
distance from 0.1 to 0.9: 45.1 nm
SENSITIVITY (DEPLETION APPROXIMATION)
n_i doubled: V_bi 0.7975 V, W 145.45 nm
n_i doubled: peak field 0.010966 V/nm
n_i doubled: change of V_bi -0.0358 V
eps_r up 5 %: V_bi 0.8334 V, W 152.35 nm
eps_r up 5 %: peak field 0.010940 V/nm
OK
```
